# Transparency of a p-Doped Quantum Well with Equal Masses

## Problem

A quantum well has one conduction subband and one valence subband, both parabolic with the same in-plane mass $m$. Ionised acceptors supply a fixed negative charge of sheet density $p$, and the well with its acceptors is neutral overall. Electrons and holes are injected, and each population is in thermal equilibrium within its own band at temperature $T$. Define

$$n_c=\frac{m\,kT}{\pi\hbar^2}.$$

Transparency is the condition of zero net gain at the subband edge, with linewidth broadening neglected.

(a) Show that the electron sheet density at transparency is $n=n_c\ln(1+e^{-p/n_c})$.

(b) Find the electron-hole density product at transparency, relative to its value in the undoped well, and tabulate its reduction. Take $m=0.06\,m_0$ and $T=300$ K, and let $p$ run up to $2\times10^{12}$ cm$^{-2}$.

The symbol $p$ denotes the acceptor density. The total hole density is written $h$.

## Hints

1. Measure each quasi-Fermi level from its own subband edge, in units of $kT$. The density of states is constant, so the Fermi integral is elementary.
2. Gain requires the upper state of a vertical transition to be fuller than the lower one. Find the wavevector at which this first happens.
3. Transparency gives one relation between the two Fermi levels. Eliminate them to leave a relation between $n$ and $h$ alone, and use neutrality last.
4. For (b), both densities can be written as functions of $a=p/n_c$. Compare how they behave under $a\to-a$.

## Solution

### Densities

Let $x=(F_c-E_c)/kT$ and $y=(E_v-F_v)/kT$, where $E_c,E_v$ are the subband edges and $F_c,F_v$ the quasi-Fermi levels. A positive value means that the level lies inside the band. With spin included, each subband has $m/(\pi\hbar^2)$ states per unit area and energy. If $\varepsilon$ is the kinetic energy divided by $kT$,

$$n=n_c\int_0^\infty\frac{d\varepsilon}{1+e^{\varepsilon-x}}
=n_c\Big[-\ln(1+e^{x-\varepsilon})\Big]_0^\infty=n_c\ln(1+e^{x}).$$

The same integral for holes gives $h=n_c\ln(1+e^{y})$.

### Transparency

A vertical transition joins an electron and a hole state of the same wavevector and, because the masses are equal, of the same $\varepsilon$. Let $f_e$ and $f_h$ be the electron and hole occupations. The lower state contains an electron with probability $1-f_h$, so stimulated emission minus absorption is proportional to

$$f_e-(1-f_h)=\frac{1}{1+e^{\varepsilon-x}}-\frac{1}{1+e^{y-\varepsilon}}.$$

This is positive when $\varepsilon-x<y-\varepsilon$, that is, when $2\varepsilon<x+y$. Inversion therefore starts at $\varepsilon=0$, and transparency is

$$x+y=0.$$

Equivalently, $F_c-F_v=E_c-E_v$. A rigid shift of the subband edges by carrier interactions changes the photon energy but not this relation between $x$ and $y$.

### Eliminating the Fermi levels

The density formulas give $e^x=e^{n/n_c}-1$ and $e^y=e^{h/n_c}-1$. Since $e^xe^y=1$,

$$(e^{n/n_c}-1)(e^{h/n_c}-1)=1.$$

Expand the product and cancel the 1 on each side:

$$e^{(n+h)/n_c}=e^{n/n_c}+e^{h/n_c}.$$

Division by the left side gives

$$e^{-h/n_c}+e^{-n/n_c}=1.$$

Neutrality requires positive charge $h$ to balance negative charge $n+p$, so $h=n+p$. With $a=p/n_c$,

$$e^{-n/n_c}(1+e^{-a})=1
\quad\Longrightarrow\quad
n=n_c\ln(1+e^{-a}).$$

This proves (a). The hole density follows by adding $p=n_c\ln e^{a}$:

$$h=n_c\ln\big[e^a(1+e^{-a})\big]=n_c\ln(1+e^{a}).$$

Comparison with the density formulas shows that $x=-a$ and $y=a$. The acceptors move the hole Fermi level into its band by $a\,kT$, and the electron level may then lie the same distance below its own edge.

The formula was tested by summing Fermi functions over wavevector and varying $n$ until the edge inversion vanished. For $a=0,\,0.5,\,1,\,2,\,3,\,5$ the largest relative difference in $n$ was $1.6\times10^{-13}$.

### The density product

In the undoped well $n=h=n_c\ln2$. The ratio asked for is

$$R(a)=\frac{nh}{(n_c\ln2)^2}=\frac{\ln(1+e^{-a})\,\ln(1+e^{a})}{(\ln2)^2},$$

and the reduction is $1-R$.

To see that $R$ falls for every $a>0$, differentiate its logarithm:

$$\frac{d\ln R}{da}=g(a)-g(-a),\qquad
g(t)=\frac{e^t}{(1+e^t)\ln(1+e^t)}.$$

Put $u=e^t$. Then $1/g=(1+u)\ln(1+u)/u$, whose derivative with respect to $u$ is $[u-\ln(1+u)]/u^2>0$. Thus $g$ decreases with $t$, and $g(a)<g(-a)$ for $a>0$.

For light doping, $\ln(1+e^{\pm a})=\ln2\pm a/2+a^2/8+O(a^4)$. The linear terms cancel in the product:

$$nh/n_c^2=(\ln2+a^2/8)^2-a^2/4+\dots=(\ln2)^2-\tfrac14(1-\ln2)a^2+\dots$$

$$R=1-\frac{1-\ln2}{4(\ln2)^2}\,a^2+\dots=1-0.160\,a^2+\dots$$

The electron density falls at first order, $n/(n_c\ln2)=1-a/(2\ln2)+\dots$, but the extra holes compensate for this in the product. For heavy doping $\ln(1+e^{-a})\to e^{-a}$ and $\ln(1+e^a)\to a$, so $R\to a\,e^{-a}/(\ln2)^2$.

| $p/n_c$ | $n/n_c$ | $R$ | reduction (%) |
|---|---|---|---|
| 0 | 0.693 | 1.000 | 0 |
| 0.5 | 0.474 | 0.961 | 3.9 |
| 1 | 0.313 | 0.856 | 14.4 |
| 2 | 0.127 | 0.562 | 43.8 |
| 3 | 0.049 | 0.308 | 69.2 |
| 5 | 0.007 | 0.070 | 93.0 |

### Numbers for the well

At 300 K, $kT=25.85$ meV and $n_c=0.648\times10^{12}$ cm$^{-2}$. Take $p=1\times10^{12}$ cm$^{-2}$. Then $a=1/0.648=1.543$ and $e^{-a}=0.214$, so, in units of $10^{12}$ cm$^{-2}$,

$$n=n_c\ln(1+e^{-a})=0.125,\qquad h=1+0.125=1.125,$$

where rounding is done only at the end.

The product is $0.141\times10^{24}$ cm$^{-4}$, against $0.202\times10^{24}$ cm$^{-4}$ without doping. Hence $R=0.70$, a reduction of 30%.

Densities below are in $10^{12}$ cm$^{-2}$ and products in $10^{24}$ cm$^{-4}$.

| $p$ | $n$ | $h$ | $nh$ | reduction (%) |
|---|---|---|---|---|
| 0 | 0.449 | 0.449 | 0.202 | 0 |
| 0.25 | 0.336 | 0.586 | 0.197 | 2.3 |
| 0.50 | 0.246 | 0.746 | 0.184 | 8.9 |
| 1.00 | 0.125 | 1.125 | 0.141 | 30.0 |
| 1.50 | 0.061 | 1.561 | 0.095 | 52.8 |
| 2.00 | 0.029 | 2.029 | 0.059 | 70.9 |

### How far the model carries over to a device

The parameters are rough values for a compressively strained InGaAs-type laser well, here 8 nm wide. The in-plane hole mass of $0.06\,m_0$ is low for such a well, and real wells have several hole subbands. Of the effects computed here, these two change the product most. With an in-plane hole mass of $0.12\,m_0$ and all four bound heavy-hole subbands of a 0.20 eV barrier included (growth-direction mass $0.40\,m_0$), the transparency electron density still falls, from 0.72 to $0.41\times10^{12}$ cm$^{-2}$ at $p=1\times10^{12}$ cm$^{-2}$. The product, however, rises by 12% instead of falling by 30%. These are flat-band values. With the acceptors placed in the barriers as described below, band bending narrows the first hole subband spacing from 32 to about 28 meV, and the rise becomes about 16%. These subbands are still parabolic, and light holes and valence-band mixing are left out. Including them adds hole states: a flat-band Luttinger-Kohn estimate with InGaAs-type parameters for the same width and barrier gives a rise of about 23% at this doping and about 35% at $2\times10^{12}$ cm$^{-2}$. The tabulated reduction should therefore not be used as a design figure for a well with heavy or closely spaced hole subbands.

Other effects are smaller or limit the doping range. At 350 K, with $p=1\times10^{12}$ cm$^{-2}$ and equal masses, $R$ is 0.77 instead of 0.70, because $n_c$ grows with $T$. The second electron subband lies 142 meV above the first for a 0.30 eV barrier, and its Boltzmann factor at 300 K is 0.004. If the acceptors are shared equally between the two barriers, behind 2 nm spacers, the net positive charge of the well produces a field of about 0.07 MV/cm at the well edge at this $p$ (relative permittivity 13). For acceptors bound by 25 meV, a simple estimate that is not self-consistent, and that takes the hole Fermi level from the one-subband equal-mass model, gives an ionised share of 0.91. At $p=2\times10^{12}$ cm$^{-2}$ the share is 0.43, so roughly $2/0.43\approx4.7$ acceptors, in units of $10^{12}$ cm$^{-2}$, would be needed to supply that ionised density. In that case free holes also appear in the barriers, at about $10^{18}$ cm$^{-3}$ near the acceptors, so not all holes are in the well. Spill-over is already present at $p=1\times10^{12}$ cm$^{-2}$, where the barrier density near the acceptors is about $6\times10^{16}$ cm$^{-3}$ (barrier hole mass $0.40\,m_0$). If holes can spread 10 to 100 nm beyond the acceptor planes, the net positive charge of the well falls to 0.92 to $0.80\times10^{12}$ cm$^{-2}$, and $R$ is 0.74 to 0.80 instead of 0.70. These limits are most severe in the one-subband model. With the $0.12\,m_0$ mass and four hole subbands the hole Fermi level lies much lower, and the same estimate gives shares of 0.98 and 0.89. Linewidth broadening raises the transparency density. If zero gain is required at the edge photon energy, a width parameter of 6.6 meV gives $R$ of about 0.72 to 0.77 at $p=1\times10^{12}$ cm$^{-2}$ for equal masses, depending on the line shape.

## Variation 1: heavier holes

**Question.** The hole mass is doubled, so the hole density scale is $n_v=2n_c$. Does p-doping still lower the transparency product from the start?

**Solution.** Edge transparency still means $y=-x$, so

$$n=n_c\ln(1+e^x),\qquad h=n_v\ln(1+e^{-x}),\qquad \frac{d\ln(nh)}{dx}=g(x)-g(-x).$$

Since $g$ decreases, the product has its maximum at $x=0$. Doping lowers $x$, because $p=h-n$ decreases as $x$ increases. Without doping, $n=h$ gives $1+u=(1+1/u)^2$ with $u=e^x$. Multiplying by $u^2$ and dividing by $1+u$ leaves $u^2=1+u$, so $u=1.618$ and $x>0$.

The undoped well therefore starts on the far side of the maximum. Light doping raises the product until

$$p=(n_v-n_c)\ln2=0.449\times10^{12}\ \text{cm}^{-2},$$

and further doping lowers it. Relative to the undoped value for these masses, the product is 0.99 at $p=1\times10^{12}$ cm$^{-2}$ and 0.76 at $2\times10^{12}$ cm$^{-2}$. The steady fall found in (b) thus requires holes no heavier than the electrons. For lighter holes the undoped well has $x<0$, and doping lowers the product from the start.

## Variation 2: the radiative rate

**Question.** Return to equal masses. Does the spontaneous emission rate at transparency fall in proportion to $nh$?

**Solution.** The product $nh$ counts every electron with every hole, whereas a vertical transition needs both at the same wavevector. With a constant matrix element and a constant photon factor, the rate is proportional to

$$I(a)=\int_0^\infty\frac{d\varepsilon}{(1+e^{\varepsilon+a})(1+e^{\varepsilon-a})}.$$

Set $w=e^{-\varepsilon}$, $A=e^a$ and $B=e^{-a}$. Then $d\varepsilon=-dw/w$, and

$$I=\int_0^1\frac{w\,dw}{(w+A)(w+B)}
=\frac{1}{A-B}\int_0^1\left[\frac{A}{w+A}-\frac{B}{w+B}\right]dw,$$

$$I(a)=\frac{e^{a}\ln(1+e^{-a})-e^{-a}\ln(1+e^{a})}{2\sinh a}.$$

At $a=0$ the integral is $\int_0^1 w\,dw/(1+w)^2=\ln2-\tfrac12$. For large $a$ it tends to $e^{-a}$, without the factor $a$ that appears in $R$. At $p=1\times10^{12}$ cm$^{-2}$ the rate is 0.62 of its undoped value, while the product is 0.70, so $nh$ understates the radiative saving.

Auger recombination involving two holes and one electron behaves differently. If its coefficient is constant, its rate follows $nh^2$, which at the same doping is 1.75 times the undoped value. This is close to its maximum, and $nh^2$ stays above the undoped value up to $p\approx2.4\times10^{12}$ cm$^{-2}$. The process with two electrons and one hole follows $n^2h$ and falls to 0.20 at $p=1\times10^{12}$ cm$^{-2}$, so the net change depends on which process dominates. A lower transparency density therefore does not by itself guarantee a lower total recombination current.

The remaining computed values are in the numerical output below.

## Numbers as computed

```
Common mass 0.06 m0; T 300 K; width 8 nm
kT = 25.85 meV; nc = 0.6480 e12 cm^-2
Undoped transparency n = 0.4491 e12 cm^-2
Largest relative error of n formula = 1.6e-13
Quadratic coefficient of 1-R = 0.1597
Universal table: p/nc, n/nc, h/nc, R, reduction %
0.0 0.6931 0.6931 1.0000 0.0
0.5 0.4741 0.9741 0.9612 3.9
1.0 0.3133 1.3133 0.8563 14.4
2.0 0.1269 2.1269 0.5619 43.8
3.0 0.0486 3.0486 0.3083 69.2
4.0 0.0181 4.0181 0.1518 84.8
5.0 0.0067 5.0067 0.0700 93.0
Device table: p, n, h (e12 cm^-2), p/nc, n*h (e24 cm^-4), reduction %
0.00 0.4491 0.4491 0.000 0.2017 0.0
0.25 0.3361 0.5861 0.386 0.1970 2.3
0.50 0.2462 0.7462 0.772 0.1837 8.9
1.00 0.1255 1.1255 1.543 0.1412 30.0
1.50 0.0610 1.5610 2.315 0.0953 52.8
2.00 0.0289 2.0289 3.087 0.0587 70.9
Relative to undoped: p (e12 cm^-2), n, n*h, radiative, n*h^2
0.25 0.748 0.977 0.969 1.274
0.50 0.548 0.911 0.882 1.513
1.00 0.279 0.700 0.620 1.754
1.50 0.136 0.472 0.370 1.642
2.00 0.064 0.291 0.198 1.314
Neglected effects: n at p=0, 1, 2 e12 (e12 cm^-2); R at 1, 2 e12
ideal 300 K: 0.449 0.125 0.029; 0.700 0.291
ideal 350 K: 0.524 0.179 0.052; 0.766 0.387
hole mass 0.12 m0: 0.624 0.297 0.138; 0.990 0.760
all hole subbands: 0.532 0.222 0.098; 0.956 0.725
both hole effects: 0.720 0.412 0.247; 1.121 1.069
Product peak for hole mass 0.12 m0: p = 0.449 e12 cm^-2
Hole subband offsets (meV): 0.0 31.6 82.7 149.0
Second electron subband offset = 142 meV; Boltzmann factor 0.0041
Inputs: hole mass along growth 0.40 m0; spacer 2 nm
Barriers: holes 0.20 eV, electrons 0.30 eV
Acceptor binding 25 meV; relative permittivity 13
Barrier doping: p (e12 cm^-2), field MV/cm, well drop meV, ionised share
1 0.070 13.9 0.91
2 0.139 27.8 0.43
```
